## Counting escaped electrons

A strong laser pulse strikes an atom or ion with two electrons. When it is over, some ions have lost no electron, some have lost one and some have lost both. A detector that sorts the ions by charge measures the three probabilities. Time-dependent density functional theory supplies something different: the electron density $n(\mathbf r,t)$, obtained from a single orbital that holds both electrons. The density tells us how much charge remains near the nucleus. Suppose that half of it remains. Has every ion lost one electron, or have half of the ions lost both and the other half none? The density at that moment is compatible with either. In principle the whole history of the density, together with the initial state, fixes the interacting state and hence the probabilities, but that connection supplies no formula we can evaluate, so an additional assumption is needed. A simple assumption is to treat the Kohn-Sham determinant as though it were the true wavefunction. Its consequences can be worked out completely, and one of them is a ceiling of one half on single ionization. That ceiling belongs to the assumption and not to nature.

### Bound electrons and the three probabilities

Choose a fixed region $V$ around the nucleus, and call an electron bound if it is inside $V$ and escaped if it is outside. This is a geometric criterion. It measures ionization once the pulse has ended and the released electrons have had time to leave $V$, provided that $V$ is large enough to hold the bound states that matter. At earlier times it tells us where the electrons are, and no more.

Let $\Psi(\mathbf r_1\sigma_1,\mathbf r_2\sigma_2,t)$ be a normalized two-electron state, with spin variables $\sigma_i$. Positions alone decide whether an electron is bound, so we sum over the spins and define the joint probability density

$$
\rho(\mathbf r_1,\mathbf r_2,t)=\sum_{\sigma_1\sigma_2}|\Psi(\mathbf r_1\sigma_1,\mathbf r_2\sigma_2,t)|^2 .
\tag{1}
$$

Exchanging the two electrons changes only the sign of $\Psi$, so $\rho(\mathbf r_1,\mathbf r_2,t)=\rho(\mathbf r_2,\mathbf r_1,t)$. Write $\bar V$ for all space outside $V$. The probabilities that zero, one or two electrons have escaped are

$$
\begin{aligned}
P_0&=\int_V\! d^3r_1\int_V\! d^3r_2\;\rho ,\\
P_1&=\int_V\! d^3r_1\int_{\bar V}\! d^3r_2\;\rho+\int_{\bar V}\! d^3r_1\int_V\! d^3r_2\;\rho ,\\
P_2&=\int_{\bar V}\! d^3r_1\int_{\bar V}\! d^3r_2\;\rho .
\end{aligned}
\tag{2}
$$

$P_1$ has two terms because either electron may be the one that left; by symmetry they are equal. The four integration regions cover all positions once, so $P_0+P_1+P_2=1$.

The electron density counts both electrons. Since each has the same position distribution,

$$
n(\mathbf r,t)=2\int d^3r'\,\rho(\mathbf r,\mathbf r',t),
\tag{3}
$$

which integrates to 2.

### The doubly occupied orbital

In Kohn-Sham theory the density is reproduced by electrons that do not interact with one another but move in an effective potential $v_s(\mathbf r,t)$. We take the two electrons to be in a spin singlet, starting from a state in which both occupy the same spatial orbital $\varphi$. It obeys

$$
i\hbar\,\frac{\partial\varphi}{\partial t}=\left[-\frac{\hbar^2}{2m}\nabla^2+v_s(\mathbf r,t)\right]\varphi ,
\qquad \int|\varphi|^2\,d^3r=1 .
\tag{4}
$$

With no spin-dependent forces, $v_s$ is the same for both spins. Two orbitals that start equal and obey the same equation remain equal, so the double occupation persists. The density is then

$$
n(\mathbf r,t)=2|\varphi(\mathbf r,t)|^2 .
\tag{5}
$$

The bound fraction of the orbital is

$$
p(t)=\int_V|\varphi|^2\,d^3r=\frac12\int_V n\,d^3r ,
\qquad \int_{\bar V}|\varphi|^2\,d^3r=1-p .
\tag{6}
$$

The second relation follows from normalization. The mean number of bound electrons is $2p$. This number depends on the density alone, so it is correct whenever the density is correct.

### Probabilities from the determinant

Let $\alpha$ and $\beta$ denote spin up and spin down. The determinant built from $\varphi\alpha$ and $\varphi\beta$ is

$$
\begin{aligned}
\Phi&=\frac{1}{\sqrt2}\Big[\varphi(\mathbf r_1)\alpha(1)\,\varphi(\mathbf r_2)\beta(2)-\varphi(\mathbf r_2)\alpha(2)\,\varphi(\mathbf r_1)\beta(1)\Big]\\
&=\varphi(\mathbf r_1)\varphi(\mathbf r_2)\,\frac{\alpha(1)\beta(2)-\beta(1)\alpha(2)}{\sqrt2}.
\end{aligned}
\tag{7}
$$

Both terms contain the same spatial product, which is why it can be taken out. The spin factor has the value $1/\sqrt2$ for (up, down), $-1/\sqrt2$ for (down, up), and zero for parallel spins. Its squared modulus summed over spins is $\tfrac12+\tfrac12=1$. Putting $\Phi$ in place of $\Psi$ in (1) therefore gives

$$
\rho_{\rm KS}(\mathbf r_1,\mathbf r_2,t)=|\varphi(\mathbf r_1,t)|^2\,|\varphi(\mathbf r_2,t)|^2 .
\tag{8}
$$

The joint density is a product: in this state, the position of one electron carries no information about the position of the other. Each double integral in (2) becomes a product of two single integrals, whose values are given by (6):

$$
\begin{aligned}
P_0^{\rm KS}&=p\cdot p=p^2,\\
P_1^{\rm KS}&=p(1-p)+(1-p)p=2p(1-p),\\
P_2^{\rm KS}&=(1-p)(1-p)=(1-p)^2 .
\end{aligned}
\tag{9}
$$

These are the probabilities for two independent coins, each of which shows "bound" with probability $p$. Their sum is $[p+(1-p)]^2=1$. The mean number of escaped electrons is

$$
P_1^{\rm KS}+2P_2^{\rm KS}=2(1-p)\big[p+(1-p)\big]=2(1-p),
\tag{10}
$$

in agreement with the $2p$ electrons that remain.

### The ceiling of one half

To find the largest value of $P_1^{\rm KS}$, complete the square. Since $(p-\tfrac12)^2=p^2-p+\tfrac14$, we have $p-p^2=\tfrac14-(p-\tfrac12)^2$, and hence

$$
P_1^{\rm KS}=2(p-p^2)=\frac12-2\left(p-\frac12\right)^2\le\frac12 .
\tag{11}
$$

Equality holds only at $p=\tfrac12$, where the other two probabilities are $\tfrac14$ each. Nothing about the pulse, the atom or the approximation for $v_s$ entered. Whatever the orbital does, the determinant cannot describe a pulse that removes one electron from more than half of the ions.

The reason can be read from (8). For one electron to leave with certainty while the other stays, the two electrons must behave differently. Here they have the same orbital and act independently. Any orbital that gives one electron a chance to leave gives the other the same chance.

The shared orbital is essential to this argument. Suppose that a determinant had different spatial orbitals for the two spins, with bound fractions $p_\uparrow$ and $p_\downarrow$. The spin-up electron and the spin-down electron would still be independent, and one of them would be outside with probability $p_\uparrow(1-p_\downarrow)+p_\downarrow(1-p_\uparrow)$. This equals 1 for $p_\uparrow=1$, $p_\downarrow=0$. Such a determinant escapes the ceiling, but it is no longer the doubly occupied singlet considered here.

### What the exact state allows

Now let $\rho$ belong to the true interacting state, and suppose that the Kohn-Sham density is exact. Then $|\varphi|^2=n/2$, and (6) gives the exact $p$. By (3), each electron separately is inside $V$ with probability $p$. What the density at this one time leaves open is how the two positions are related. Measure this by

$$
c=\int_V\! d^3r_1\int_V\! d^3r_2\left[\rho(\mathbf r_1,\mathbf r_2,t)-\frac{n(\mathbf r_1,t)\,n(\mathbf r_2,t)}{4}\right]=P_0-p^2 .
\tag{12}
$$

The last step uses $\int_V n\,d^3r=2p$, so that the product term integrates to $(2p)^2/4=p^2$. The number $c$ is the covariance of the two statements "electron 1 is inside" and "electron 2 is inside". It is negative if finding one electron inside makes it less likely that the other is inside too.

The remaining probabilities follow from the marginals. Electron 1 is inside with probability $p$, and electron 2 is then either inside or outside. The probability of "1 inside, 2 outside" is therefore $p-P_0=p-p^2-c$. The reversed arrangement has the same probability, so $P_1=2(p-p^2-c)$. Finally,

$$
P_2=1-P_0-P_1=1-(p^2+c)-2p+2p^2+2c=1-2p+p^2+c .
$$

Collecting the three results,

$$
P_0=p^2+c,\qquad P_1=2p(1-p)-2c,\qquad P_2=(1-p)^2+c .
\tag{13}
$$

The determinant formulas (9) are the case $c=0$. A negative $c$ takes probability $|c|$ from each of the outer channels and adds $2|c|$ to single ionization. The mean number of escaped electrons is unchanged, because $-2c+2c=0$ in $P_1+2P_2$.

How far can this go? Neither $P_0$ nor $P_2$ may be negative, so $-c\le p^2$ and $-c\le(1-p)^2$. For $p\ge\tfrac12$ the second condition is the tighter one, and (13) gives

$$
P_1\le 2p(1-p)+2(1-p)^2=2(1-p).
$$

For $p\le\tfrac12$ the first is tighter, and $P_1\le2p(1-p)+2p^2=2p$. Together,

$$
P_1\le 2\min(p,\,1-p).
\tag{14}
$$

At $p=\tfrac12$ the right-hand side is 1, twice the determinant value. A simple state reaches it. Let $\chi_b$ be a normalized orbital that vanishes outside $V$ and $\chi_f$ one that vanishes inside $V$, and take the singlet with spatial part

$$
\frac{\chi_b(\mathbf r_1)\chi_f(\mathbf r_2)+\chi_f(\mathbf r_1)\chi_b(\mathbf r_2)}{\sqrt2}.
\tag{15}
$$

The first term is nonzero only for electron 1 inside and electron 2 outside, the second only for the reverse. They do not overlap, so the squared modulus has no cross term, and each arrangement has probability $\tfrac12$. Thus $P_1=1$ and $P_0=P_2=0$. The density is $|\chi_b|^2+|\chi_f|^2$, which gives $p=\tfrac12$ and, by (12), $c=-\tfrac14$. The Kohn-Sham orbital with this density has half of its norm inside and half outside, and its determinant reports $\tfrac14,\tfrac12,\tfrac14$. The density is right and the probabilities are wrong.

### Weak ionization

If little charge has left, write $p=1-\varepsilon$ with $\varepsilon\ll1$. Then (9) gives $P_1^{\rm KS}=2\varepsilon-2\varepsilon^2$ and $P_2^{\rm KS}=\varepsilon^2$. For the exact state, the mean number of escaped electrons gives $P_1=2\varepsilon-2P_2$. The two values of $P_1$ agree to leading order if the exact $P_2$ is much smaller than $\varepsilon$, that is, if most of the escaped charge comes from single events. If the electrons tend to leave together, $P_2$ can itself be of order $\varepsilon$, and the determinant then fails even for weak ionization. Its value of $P_2$ is in any case an assumption of independence: the density at that time does not determine it.

### A model ion in a pulse

A one-dimensional model allows the two-electron problem to be solved numerically and compared with the determinant. The nucleus has charge $+e$, and all Coulomb interactions are softened at short distance:

$$
w(x)=\frac{e^2}{4\pi\varepsilon_0\sqrt{x^2+a^2}},\qquad a=0.05\ \text{nm}.
\tag{16}
$$

The Hamiltonian is

$$
H=\sum_{i=1}^{2}\left[-\frac{\hbar^2}{2m}\frac{\partial^2}{\partial x_i^2}-w(x_i)-eE(t)\,x_i\right]+w(x_1-x_2).
\tag{17}
$$

The term $-eE(t)x_i$ produces the force $+eE(t)$ on each electron. As the electron charge is $-e$, the electric field points towards negative $x$, and $E(t)\ge0$ is its magnitude. We take $E(t)=E_0\sin^2(\pi t/T)$ for $0\le t\le T$ and zero afterwards, with $E_0=2.5\times10^{10}$ V/m and $T=1$ fs. This one-sided push is simpler than a laser pulse, and it suffices to separate the electrons. The region $V$ is $|x|<0.8$ nm.

The ground-state energy is $-20.86$ eV with two electrons and $-19.11$ eV with one. Removing the first electron costs

$$
-19.11\ \text{eV}-(-20.86\ \text{eV})=1.75\ \text{eV},
$$

while removing the second costs $19.11$ eV. This large difference makes the model a suitable place to look for single ionization without double ionization.

The correlated state gives the following values. The last column is the determinant value $2p(1-p)$ for the same density.

| $t$ (fs) | $p$ | $P_0$ | $P_1$ | $P_2$ | $P_1^{\rm KS}$ |
|---|---|---|---|---|---|
| 0.8 | 0.895 | 0.789 | 0.211 | 0.000 | 0.188 |
| 1.2 | 0.673 | 0.347 | 0.653 | 0.000 | 0.440 |
| 1.6 | 0.633 | 0.265 | 0.735 | 0.000 | 0.465 |

At $1.6$ fs the exact $P_1$ of the model is well above one half. With $p=0.633$, the determinant formulas give

$$
\begin{aligned}
P_0^{\rm KS}&=0.633^2=0.40,\\
P_1^{\rm KS}&=2(0.633)(0.367)=0.46,\\
P_2^{\rm KS}&=0.367^2=0.13 .
\end{aligned}
$$

The computed covariance is $c=-0.135$. With the unrounded $p$ the determinant values are $0.400$, $0.465$ and $0.135$, and equation (13) then restores the correlated result:

$$
\begin{aligned}
P_0&=0.400-0.135=0.265,\\
P_1&=0.465+0.270=0.735,\\
P_2&=0.135-0.135=0.000 .
\end{aligned}
$$

The determinant thus assigns a probability of 0.13 to double ionization, which is absent from the correlated result to three decimals. Because $P_2$ vanishes to this accuracy, $P_1$ lies at its upper bound (14), $2(1-p)=0.735$ for the unrounded $p$. It falls short of 1 because, with probability 0.265, both electrons are still inside $V$. Between 1.2 and 1.6 fs $P_1$ was still rising, so these are counts at a stated time and not final yields.

### Two separate errors

So far $p$ came from the exact density of the model. In practice $v_s$ must be approximated, and $p$ acquires an error of its own. Consider time-dependent exact exchange, with correlation neglected. The Hartree potential of the density $2|\varphi|^2$ contains the repulsion from both electrons. For one doubly occupied orbital, exchange removes half of it, the part that an electron would exert on itself. What remains is the repulsion from the one other electron:

$$
v_{\rm Hx}(x,t)=\int w(x-x')\,|\varphi(x',t)|^2\,dx' .
\tag{18}
$$

Propagating the orbital with this potential, starting from its own ground state, gives $p=0.827$ at $1.6$ fs instead of $0.633$. Too little charge leaves.

The resulting single-ionization probability is $2(0.827)(0.173)=0.286$, against $0.735$ for the correlated state. The shortfall can be divided into two steps:

$$
0.735-0.286=\underbrace{(0.465-0.286)}_{0.179,\ \text{wrong }p}+\underbrace{(0.735-0.465)}_{0.270,\ \text{missing }c}.
\tag{19}
$$

A better approximation for $v_s$ can reduce the first part. It cannot touch the second, which is present even with the exact density. Removing that part requires a different rule for obtaining probabilities from the density, one that supplies an estimate of $c$.

The numerical check sums an explicit spin-orbital determinant over the regions, without using (9), and also replaces $V$ by a half-line $x<x_0$ and moves its edge $x_0$ through the final exact-exchange orbital. The largest $P_1^{\rm KS}$ found in that sweep is 0.4991. By (11) this corresponds to $|p-\tfrac12|=\sqrt{(0.5-0.4991)/2}\approx0.02$, the closest approach to an even division that the grid points offered. Repeating the correlated propagation with a longer time step and a larger box changed the final probabilities by at most $1.3\times10^{-4}$, far less than the differences discussed here.

## What the check program prints

The program is published apart. Its output:

```
softening length a = 0.05 nm
grid spacing = 0.03 nm
region V: |x| < 0.8 nm
peak field = 2.50e+10 V/m
pulse duration = 1.0 fs, final time = 1.6 fs
two-electron ground energy = -20.86 eV
one-electron ground energy = -19.11 eV
energy to remove first electron = 1.75 eV
exact-exchange orbital energy = -1.56 eV
correlated two-electron state:
  t (fs)     p      P0      P1      P2   (probabilities, no unit)
    0.0    1.000   1.000   0.000   0.000
    0.4    1.000   1.000   0.000   0.000
    0.8    0.895   0.789   0.211   0.000
    1.2    0.673   0.347   0.653   0.000
    1.6    0.633   0.265   0.735   0.000
determinant from the exact density:
  t (fs)     p      P0      P1      P2   (probabilities, no unit)
    0.0    1.000   1.000   0.000   0.000
    0.4    1.000   1.000   0.000   0.000
    0.8    0.895   0.801   0.188   0.011
    1.2    0.673   0.453   0.440   0.107
    1.6    0.633   0.400   0.465   0.135
time-dependent exact exchange:
  t (fs)     p      P0      P1      P2   (probabilities, no unit)
    0.0    1.000   1.000   0.000   0.000
    0.4    1.000   1.000   0.000   0.000
    0.8    0.939   0.882   0.114   0.004
    1.2    0.844   0.713   0.263   0.024
    1.6    0.827   0.684   0.286   0.030
final covariance c = -0.135 (no unit)
final exact bound 2 min(p,1-p) = 0.735 (no unit)
largest determinant P1 in boundary sweep = 0.4991 (no unit)
change of exact probabilities, other step and box = 1.3e-04
change of exact-exchange p, other step and box = 1.2e-05
tests ok
```
